\section*{Oxide Charge and the Effective Dose of a SiC Termination}

\section*{Question}

A 4H-SiC device of roughly the 1.2 kV class has a p-type edge termination layer at the surface of its n-type drift region. The layer has thickness $d=0.50\ \mu\mathrm{m}$ and uniform acceptor density $N_A$. Its electrically active dose is $D=N_Ad=1.34\times10^{13}\ \mathrm{cm^{-2}}$. The drift region has thickness $W=10\ \mu\mathrm{m}$ and donor density $N_D=8\times10^{15}\ \mathrm{cm^{-3}}$, and it ends on a heavily doped n-type substrate. The relative permittivity is 9.7. The passivating oxide carries uniform, fixed, positive charge at its interface with the layer, of density $N_{\rm ox}=2\times10^{12}\ \mathrm{cm^{-2}}$ in elementary charges.

Except in part (e), treat the structure as one-dimensional, with no electric flux leaving through the top.

\begin{enumerate}
\item[(a)] Which junction field does the layer support when fully depleted, without oxide charge?
\item[(b)] Find the effective dose with oxide charge, and the fraction of the design dose that is lost.
\item[(c)] At which voltage does the layer become fully depleted, without and with the charge?
\item[(d)] Find the junction field and the remaining hole density per unit area at 1200 V in both cases. Does the charge invert the surface of the neutral layer in equilibrium?
\item[(e)] Some flux does leave through the top. How far does this change the answer to (b), for a thick polymer cover and for a metal plate over $1\ \mu\mathrm{m}$ of oxide?
\item[(f)] What happens if the oxide charge is negative? Which dose restores the field of part (a) when it is positive? Assess the result for a real device.
\end{enumerate}

\section*{Model answers}

\subsection*{(a) The field of the design dose}

Let $x$ run from the oxide interface into the crystal, let $\phi$ be the potential, and define $F=d\phi/dx$. The electric field is $-F$, so $F$ is positive at the junction when the substrate is biased positively. With $\varepsilon$ the permittivity of SiC, Gauss's law reads
\begin{equation}
\varepsilon\frac{dF}{dx}=-\rho .
\end{equation}
In the depleted layer every acceptor is ionised and $\rho=-qN_A$. Hence $dF/dx=qN_A/\varepsilon$. Without oxide charge or flux through the top, $F(0)=0$, and integration over the layer gives the junction field
\begin{equation}
F_j=F(d)=\frac{qN_Ad}{\varepsilon}=\frac{qD}{\varepsilon}.
\end{equation}
With $\varepsilon=8.59\times10^{-13}\ \mathrm{F/cm}$,
\begin{equation}
F_j=\frac{(1.602\times10^{-19})(1.34\times10^{13})}{8.59\times10^{-13}}\ \mathrm{V/cm}=2.50\ \mathrm{MV/cm}.
\end{equation}
This is a rough critical field for SiC, which explains the choice of dose.

\subsection*{(b) The effective dose}

The field above the oxide charge is zero by assumption. The electric displacement just below it is $-\varepsilon F(0)$, and the jump across the sheet equals its charge:
\begin{equation}
-\varepsilon F(0)-0=qN_{\rm ox}
\quad\Longrightarrow\quad
F(0)=-\frac{qN_{\rm ox}}{\varepsilon}.
\end{equation}
Its magnitude is 0.37 MV/cm. The acceptors still add $qD/\varepsilon$ across the layer, so
\begin{equation}
F_j=-\frac{qN_{\rm ox}}{\varepsilon}+\frac{qD}{\varepsilon}
=\frac{q(D-N_{\rm ox})}{\varepsilon}.
\end{equation}
By comparison with part (a), the layer acts on the drift region as if its dose were
\begin{equation}
D_{\rm eff}=D-N_{\rm ox}=(1.34-0.20)\times10^{13}=1.14\times10^{13}\ \mathrm{cm^{-2}}.
\end{equation}
The lost fraction is
\begin{equation}
\frac{D-D_{\rm eff}}{D}=\frac{N_{\rm ox}}{D}
=\frac{2.0\times10^{12}}{1.34\times10^{13}}=0.149,
\end{equation}
or about 15 percent. The acceptors are all still present; positive oxide charge offsets part of their negative charge. The depleted junction field falls by the same fraction, to 2.13 MV/cm.

A numerical solution of Poisson's equation with mobile holes at 300 K tests this without assuming depletion. At 2600 V it gives 2.500 MV/cm without the charge and 2.127 MV/cm with it, again a loss of 14.9 percent.

\subsection*{(c) The full-depletion voltage}

Measure $V$ from the neutral p-layer to the substrate. It differs from the applied reverse bias by the built-in potential, roughly 3 V, which is neglected here. In the drift region $\rho=+qN_D$, so
\begin{equation}
F(x)=F_j-\frac{qN_D}{\varepsilon}(x-d).
\end{equation}
If the drift region is depleted throughout, its voltage is
\begin{equation}
\int_d^{d+W}F\,dx=F_jW-\frac{qN_DW^2}{2\varepsilon}.
\end{equation}
This requires $F_j\ge qN_DW/\varepsilon=1.49\ \mathrm{MV/cm}$, which holds below.

Holes gather where $\phi$ is lowest, hence where $F=0$. From there to the junction $F$ rises linearly to $F_j$ with slope $qN_A/\varepsilon$. The distance is $\varepsilon F_j/(qN_A)$, and the triangular area under $F$ is $\varepsilon F_j^2/(2qN_A)$. Therefore
\begin{equation}
V=F_jW-\frac{qN_DW^2}{2\varepsilon}+\frac{\varepsilon F_j^2}{2qN_A}.
\label{eq:voltage}
\end{equation}
The last holes vanish when $F_j$ reaches $qD_{\rm eff}/\varepsilon$. Here $N_A=D/d=2.68\times10^{17}\ \mathrm{cm^{-3}}$, and
\begin{align}
V_{\rm clean}&=(2500-746+62)\ \mathrm{V}=1816\ \mathrm{V},\\
V_{\rm charged}&=(2127-746+45)\ \mathrm{V}=1426\ \mathrm{V}.
\end{align}
The voltage falls by 390 V, or 21 percent of its original value. This exceeds 15 percent because the donor term, 746 V, is subtracted in both cases and does not shrink with the effective dose.

These are not breakdown voltages. Since 2.50 MV/cm is itself a rough critical field, avalanche may begin before the layer without oxide charge is fully depleted. Above full depletion the one-dimensional junction field no longer rises; the potential of the layer rises instead. In the device this extra potential must be dropped laterally, towards the main junction, and finding the resulting peak field needs a two-dimensional calculation.

\subsection*{(d) Partial depletion at 1200 V}

Since 1200 V lies below both voltages of part (c), holes remain in both cases. Equation~\eqref{eq:voltage} does not contain $N_{\rm ox}$, so the bias fixes the same field with and without the charge. Its positive root is $F_j=1.91\ \mathrm{MV/cm}$, as substitution confirms: $1910-746+36=1200$ V.

Let $P$ be the hole density per unit area, counting both free holes and holes still bound to acceptors. Either kind cancels the charge of one acceptor. With rough material values only about a tenth of the acceptors in a neutral layer are ionised at 300 K, so most of these holes are bound; the numerical solution treats them all as free, which leaves the charge balance unchanged. Gauss's law for the whole layer, including the oxide charge, gives
\begin{equation}
\varepsilon F_j=q(D-N_{\rm ox}-P)
\quad\Longrightarrow\quad
P=D-N_{\rm ox}-\frac{\varepsilon F_j}{q}.
\end{equation}
The last term is $1.02\times10^{13}\ \mathrm{cm^{-2}}$. This leaves $P=3.16\times10^{12}\ \mathrm{cm^{-2}}$ without the charge and $1.16\times10^{12}\ \mathrm{cm^{-2}}$ with it. While holes remain, the layer answers the oxide charge by giving up an equal number of holes. The numerical solution gives 1.910 MV/cm in both cases. In one dimension the loss of dose thus appears as a lower ceiling on the field, not as a lower field at every bias. The field at the outer edge of a real layer is not covered by this statement.

At the surface the charge depletes a depth $N_{\rm ox}/N_A=75\ \mathrm{nm}$. There $|F|$ falls linearly from $qN_{\rm ox}/\varepsilon$ to zero, so the band bending is
\begin{equation}
\phi_s=\frac12\,\frac{qN_{\rm ox}}{\varepsilon}\,\frac{N_{\rm ox}}{N_A}
=\frac{qN_{\rm ox}^2}{2\varepsilon N_A}=1.39\ \mathrm{V}.
\end{equation}
Equilibrium inversion means that the surface electron density equals the hole density $p$ of the neutral layer. With $n_i$ the intrinsic density, $(n_i^2/p)\exp(q\phi_s/k_BT)=p$, hence $\phi_s=(2k_BT/q)\ln(p/n_i)$. With rough material values this is 2.9 V at 300 K and 2.8 V at 450 K. Incomplete ionisation and the hole tail raise the bending slightly, to about 1.45 V. The surface is depleted but not inverted. The margin is modest: since $\phi_s\propto N_{\rm ox}^2$, inversion would set in near $N_{\rm ox}=2.9\times10^{12}\ \mathrm{cm^{-2}}$.

\subsection*{(e) Flux through the top}

Consider a fully depleted structure, in which all charge is fixed and the potential responds linearly. Take a charge pattern varying laterally as $\cos ky$, write its potential as $f(x)\cos ky$, and set $f=0$ at the substrate, $x=L=d+W$. Let a metal at fixed potential lie a distance $t$ above the surface, across a dielectric of permittivity $\varepsilon_t$. The metal's own bias is held fixed and contributes separately, so $f(-t)=0$. In the dielectric $f\propto\sinh k(x+t)$. Continuity of displacement then requires, just inside the crystal,
\begin{equation}
f'(0)=rk\,f(0),\qquad r=\frac{\varepsilon_t}{\varepsilon}\coth kt .
\end{equation}

For a charge sheet of amplitude $S$ at depth $x_0$, $f''-k^2f=-(S/\varepsilon)\delta(x-x_0)$. An oxide charge is the limit $x_0\to0$ from inside. Compare $f$ with the source-free function
\begin{equation}
u(x)=\cosh kx+r\sinh kx,
\end{equation}
which obeys $u''=k^2u$ and the same top condition. Multiplying the equation for $f$ by $u$, that for $u$ by $f$, subtracting and integrating gives
\begin{equation}
\bigl[uf'-fu'\bigr]_0^L=-\frac{S}{\varepsilon}u(x_0).
\end{equation}
The lower limit vanishes because both functions obey the same top condition; at the upper limit $f(L)=0$. Thus
\begin{equation}
f'(L)=-\frac{S\,u(x_0)}{\varepsilon\,u(L)} .
\end{equation}
Below the layer $f\propto\sinh k(L-x)$ for every source, so the flux at the junction is also proportional to $u(x_0)$. Relative to an average acceptor, an oxide charge, for which $u(0)=1$, counts
\begin{equation}
w=\left[\frac1d\int_0^d u\,dx\right]^{-1}
=\frac{kd}{\sinh kd+r(\cosh kd-1)} .
\end{equation}
Measured against what the acceptors contribute to the junction field, the corrected loss is $wN_{\rm ox}/D$. For a thin layer, $kd\ll1$, the expansion $w\simeq1/(1+rkd/2)$ shows what matters: the small distance between the oxide charge and the average acceptor. Charges in the same plane lose the same share of flux upwards, and their ratio is unaffected.

Take a lateral half-wavelength of $50\ \mu\mathrm{m}$, so that $k=\pi/(50\ \mu\mathrm{m})$ and $kd=0.031$. A thick polymer of relative permittivity 3.0 gives $w=0.995$ and a loss of 14.9 percent, as before. A plate over $1\ \mu\mathrm{m}$ of oxide, with relative permittivity 3.9, gives $w=0.908$ and a loss of 13.6 percent. The simple subtraction therefore needs a layer that is thin compared with both the lateral scale and the distance to metal.

These losses compare oxide charge with acceptors; they do not give the junction field itself. The share of an oxide charge's flux that crosses the junction is $\cosh(kW)/u(L)$, which is 0.83 under the polymer but only 0.21 under the plate. The plate draws off most of the flux of both kinds of charge, so $qD_{\rm eff}/\varepsilon$ no longer gives the junction field there. Even under the polymer, about a sixth of the flux of this lateral pattern misses the junction.

\subsection*{(f) Sign, correction and real devices}

Negative oxide charge reverses the sign of $N_{\rm ox}$ in part (b). The effective dose becomes $1.54\times10^{13}\ \mathrm{cm^{-2}}$ and the depleted field 2.87 MV/cm, above the intended 2.50 MV/cm. This value follows from charge balance alone. Since it exceeds the rough critical field of part (a), avalanche breakdown would be expected before the layer is fully depleted.

For positive charge, the required dose $D'$ follows from $D'-N_{\rm ox}=D$:
\begin{equation}
D'=D+N_{\rm ox}=1.54\times10^{13}\ \mathrm{cm^{-2}} .
\end{equation}
In one dimension and without flux through the top, this restores 2.50 MV/cm whatever the layer thickness. If the expected charge is then absent, the same dose gives a nominal 2.87 MV/cm, again above the critical field. At 1200 V holes remain, and the planar junction field stays at 1.91 MV/cm with or without the charge. This does not make the excess dose harmless in a device: an undepleted layer carries the potential of the main junction to its outer edge, where the field crowds. That edge field grows with the dose and can exceed the critical field already at 1200 V. If the layer is to be fully depleted without exceeding 2.50 MV/cm, however, the full correction needs the full charge to be reliably present. If the charge varies, adding just the smallest value that can be counted on recovers part of the field without exceeding 2.50 MV/cm.

The layer and drift region have dimensions and doping of a plausible 1.2 kV device, and an oxide charge of order $10^{12}\ \mathrm{cm^{-2}}$ is a realistic rough size. Incomplete activation of the implanted acceptors can add a loss of comparable size: if 90 percent of a nominal $1.34\times10^{13}\ \mathrm{cm^{-2}}$ is active, the total shortfall is $10+14.9=24.9$ percent of the nominal dose. A change of the assumed critical field by 10 percent moves the design dose by 10 percent. A permittivity of 10.0 instead of 9.7 lowers the depleted field by 3 percent but leaves $N_{\rm ox}/D$ unchanged. Acceptors also need time to release their holes. For an assumed capture cross-section of $10^{-15}\ \mathrm{cm^2}$ and no electric field, this takes roughly 40 ns at 300 K and 1 ns at 450 K. The time is inversely proportional to the cross-section, and a field shortens it. The static result may therefore fail for very fast bias ramps. In a triangular-barrier estimate with a rough effective mass, band-to-band tunnelling carries a factor of about $e^{-72}$ at 2.5 MV/cm. The exponent depends strongly on the barrier model: a symmetric two-band barrier gives about $e^{-42}$ if that value is the mass of each band, and about $e^{-60}$ if it is their reduced mass. Even then, tunnelling remains negligible at 2.5 MV/cm, though it grows steeply in a crowded edge field. The subtraction $D-N_{\rm ox}$ describes the planar part of the layer. Where the oxide charge also covers the drift region beyond the edge, it adds to the donors there, so the edge field is not that of a clean layer of dose $D_{\rm eff}$, and raising the dose to $D'$ does not restore the original edge field. Avalanche multiplication and lateral field crowding are left out, so the 15 percent is a loss of effective dose and not a predicted loss of blocking voltage. The program contains the values used.

\section*{Computed values}
\begin{verbatim}
Active design dose: 1.340e+13 cm^-2
Positive oxide charge: 2.000e+12 cm^-2
Oxide charge converted: 0.320 uC/cm2
Effective dose: 1.140e+13 cm^-2
Lost fraction, formula: 14.93 percent
Lost fraction, Poisson solver: 14.93 percent
Layer thickness: 0.50 um
Acceptor density: 2.680e+17 cm^-3
Drift thickness: 10.0 um
Drift donor density: 8.0e+15 cm^-3
Relative permittivity: 9.7
Depleted junction field, no charge: 2.500 MV/cm
Depleted junction field, charge: 2.127 MV/cm
Same, negative oxide charge: 2.873 MV/cm
Raised dose: 1.540e+13 cm^-2
Field, raised dose and charge: 2.500 MV/cm
Surface field from oxide charge: 0.373 MV/cm
Full-depletion voltage, no charge: 1816 V
Full-depletion voltage, charge: 1426 V
Solver bias for depleted cases: 2600 V
Partial-depletion test bias: 1200 V
Field at test bias, no charge: 1.910 MV/cm
Field at test bias, charge: 1.910 MV/cm
Holes left at test bias, no charge: 3.16e+12 cm^-2
Holes left at test bias, charge: 1.16e+12 cm^-2
Surface depletion depth: 74.6 nm
Surface band bending, formula: 1.39 V
Surface band bending, solver: 1.42 V
Lateral half-wavelength: 50 um
Top permittivities, polymer and oxide: 3.0 and 3.9
Oxide-charge weight, open top: 0.9950
Corrected loss, open top: 14.85 percent
Oxide-charge weight, plate at 1 um: 0.9084
Corrected loss, plate at 1 um: 13.56 percent
Assumed activation: 90 percent
Loss including activation: 24.9 percent
Dose for 2.25 MV/cm: 1.206e+13 cm^-2
Dose for 2.50 MV/cm: 1.340e+13 cm^-2
Dose for 2.75 MV/cm: 1.474e+13 cm^-2
Depleted field if permittivity 10.0: 2.425 MV/cm
Rough gap and acceptor level: 3.26, 0.20 eV
Neutral-layer ionisation at 300 K: 9.6 percent
Rough acceptor emission time at 300 K: 36.6 ns
Inversion bending at 300 K: 2.91 V
Neutral-layer ionisation at 450 K: 38.8 percent
Rough acceptor emission time at 450 K: 1.2 ns
Inversion bending at 450 K: 2.80 V
Rough tunnelling reduced mass: 0.2 electron masses
Tunnelling exponent at depleted field: 72 (no unit)
\end{verbatim}
